**Force of the Harris-Foulkes functional**

**1. Premises and conventions**

Atomic units are used: ħ = mₑ = e = 4πε₀ = 1. Densities are number densities of electrons. The nuclei or ion cores are clamped at positions R_I. The electrons are spin-unpolarised, so an orbital has an occupation fᵢ between 0 and 2, and Σᵢ fᵢ = N.

(P1) The external potential is local, and each ion carries its part rigidly:

v_ext(r) = Σ_I v_I(r − R_I).

(P2) The input density is a superposition of rigid atomic densities:

n_in(r) = Σ_I n_I(r − R_I), with n_in > 0 and ∫ n_in = N.

(P3) The exchange-correlation energy E_xc[n] depends on the nuclei through n alone and is twice functionally differentiable at n_in.

(P4) The occupations are fixed, and states of one degenerate level are equally occupied. Section 6 replaces fixed occupations by a Fermi-Dirac distribution.

(P5) The orbitals are expanded in a complete basis, or in a finite one that does not depend on the nuclei. Section 7 lifts this premise.

Integrals run over all space for densities that decay, or over one cell for a periodic neutral crystal. In the crystal 1/|r − r'| stands for the periodic Coulomb kernel with zero mean, and moving R_I moves all its periodic images.

Write

E_Hxc[n] = ½ ∬ n(r) n(r') / |r − r'| + E_xc[n],
v_Hxc[n](r) = δE_Hxc/δn(r),
K(r,r') = δv_Hxc(r)/δn(r') = 1/|r − r'| + f_xc(r,r'),

with f_xc(r,r') = δ²E_xc/δn(r)δn(r'). Here v_Hxc and K are taken at n_in. As a second functional derivative K is symmetric: K(r,r') = K(r',r).

**2. The energy that is differentiated**

The input density defines a one-electron Hamiltonian, which is diagonalised once:

h = −½∇² + v_ext + v_Hxc[n_in], h ψᵢ = εᵢ ψᵢ, ⟨ψᵢ|ψⱼ⟩ = δᵢⱼ.

The output density is n_out = Σᵢ fᵢ |ψᵢ|². In general it differs from n_in. The Harris-Foulkes energy is

E = Σᵢ fᵢ εᵢ − ∫ n_in v_Hxc[n_in] + E_Hxc[n_in] + E_ion, (1)

where E_ion is the interaction energy of the ions.

To see what (1) contains, insert εᵢ = ⟨ψᵢ|h|ψᵢ⟩. With T_out = Σᵢ fᵢ ⟨ψᵢ|−½∇²|ψᵢ⟩ the band energy becomes

Σᵢ fᵢ εᵢ = T_out + ∫ n_out v_ext + ∫ n_out v_Hxc[n_in].

Hence

E = T_out + ∫ n_out v_ext + E_Hxc[n_in] + ∫ (n_out − n_in) v_Hxc[n_in] + E_ion. (2)

The third and fourth terms are E_Hxc[n_out], expanded to first order about n_in. If n_out = n_in, (2) is the Kohn-Sham energy.

The force is defined as F_I = −dE/dR_I. The total derivative includes the motion of n_in with the nuclei.

**3. Derivative of the band energy**

Let λ be one Cartesian component of R_I, and let a dot denote d/dλ. Differentiate εᵢ = ⟨ψᵢ|h|ψᵢ⟩:

ε̇ᵢ = ⟨ψᵢ|ḣ|ψᵢ⟩ + ⟨ψ̇ᵢ|h|ψᵢ⟩ + ⟨ψᵢ|h|ψ̇ᵢ⟩
 = ⟨ψᵢ|ḣ|ψᵢ⟩ + εᵢ d⟨ψᵢ|ψᵢ⟩/dλ
 = ⟨ψᵢ|ḣ|ψᵢ⟩.

The second line uses hψᵢ = εᵢψᵢ, and the third uses the fixed norm. In a finite fixed basis the same steps hold for the coefficient vectors and the matrix of h.

In a degenerate level, choose the eigenvectors that diagonalise ḣ within the level. The sum of the slopes is then the trace of ḣ over the level. A trace does not depend on the choice of vectors, and by (P4) all of them carry the same weight.

The kinetic operator does not depend on λ, so ḣ = v̇_ext + v̇_Hxc, and

Σᵢ fᵢ ε̇ᵢ = ∫ n_out v̇_ext + ∫ n_out v̇_Hxc. (3)

No derivative of an orbital is left.

**4. Derivative of the double-counting terms**

The product rule gives

d/dλ [−∫ n_in v_Hxc] = −∫ ṅ_in v_Hxc − ∫ n_in v̇_Hxc.

The definition of v_Hxc as a functional derivative gives

d/dλ E_Hxc[n_in] = ∫ v_Hxc ṅ_in.

In the sum the terms with ṅ_in v_Hxc cancel:

d/dλ {−∫ n_in v_Hxc + E_Hxc[n_in]} = −∫ n_in v̇_Hxc. (4)

The cancellation does not need E_xc to be quadratic in n.

**5. The force**

Add (3), (4) and the ionic term:

dE/dλ = ∫ n_out v̇_ext + Ė_ion + ∫ (n_out − n_in) v̇_Hxc. (5)

The potential v_Hxc depends on λ through n_in alone, so the chain rule gives

v̇_Hxc(r) = ∫ K(r,r') ṅ_in(r') dr'. (6)

Define the Hellmann-Feynman force, evaluated with the output density:

F_I^HF[n_out] = −∫ n_out(r) ∂v_ext(r)/∂R_I dr − ∂E_ion/∂R_I.

Here the superscript HF means Hellmann-Feynman. Inserting (6) into (5) and reversing the sign gives the result:

**F_I = F_I^HF[n_out] − ∬ (n_out − n_in)(r) K(r,r') dn_in(r')/dR_I dr dr'.** (7)

Under (P1) to (P5) this is the exact derivative of the non-self-consistent energy (1). No smallness of n_out − n_in was assumed.

For the rigid superposition (P2),

dn_in(r')/dR_I = −(∇n_I)(r' − R_I).

The second term of (7) can be read as a force on the rigid atomic density. Define the potential of the density residual,

δv(r') = ∫ K(r,r') (n_out − n_in)(r) dr.

Then, with one integration by parts whose boundary term vanishes for decaying or periodic functions,

F_I^cor = −∫ δv dn_in/dR_I = ∫ δv(r') (∇n_I)(r' − R_I) dr' = −∫ n_I(r' − R_I) ∇δv(r') dr'. (8)

Thus the correction is the force that δv exerts on n_I when this density is carried along with its nucleus. It vanishes at self-consistency, where n_out = n_in and δv = 0.

**6. Fractional occupations**

For a metal, let the occupations follow a Fermi-Dirac distribution at electronic temperature T, with τ = k_B T:

fᵢ = 2 / (exp[(εᵢ − μ)/τ] + 1), Σᵢ fᵢ = N.

The quantity to differentiate is now the free energy A = E − T S, with

−T S = τ Σᵢ [fᵢ ln(fᵢ/2) + (2 − fᵢ) ln(1 − fᵢ/2)].

Its derivative with respect to one occupation is

∂(−T S)/∂fᵢ = τ ln[fᵢ/(2 − fᵢ)] = μ − εᵢ,

where the last step inserts the distribution. The change of the occupations therefore contributes

Σᵢ ḟᵢ εᵢ + Σᵢ ḟᵢ (μ − εᵢ) = μ Σᵢ ḟᵢ = 0,

because N is fixed. What remains is Σᵢ fᵢ ε̇ᵢ, as in (3). Equation (7) holds with F_I = −dA/dR_I and with n_out built from the fractional fᵢ.

**7. A basis that moves with the atoms**

Let ψᵢ = Σ_a c_aᵢ φ_a, where the φ_a may depend on R_I and may overlap. The matrices are H_ab = ⟨φ_a|h|φ_b⟩ and S_ab = ⟨φ_a|φ_b⟩. The coefficients obey

H cᵢ = εᵢ S cᵢ, cᵢ† S cᵢ = 1.

Differentiate εᵢ = cᵢ† H cᵢ. The terms with ċᵢ are

ċᵢ† H cᵢ + cᵢ† H ċᵢ = εᵢ (ċᵢ† S cᵢ + cᵢ† S ċᵢ) = −εᵢ cᵢ† Ṡ cᵢ,

where the last step is the derivative of the norm. Hence

ε̇ᵢ = cᵢ† (Ḣ − εᵢ Ṡ) cᵢ.

Let χᵢ = Σ_a c_aᵢ φ̇_a, which is the change of ψᵢ at frozen coefficients. The product rule for H_ab and S_ab gives

ε̇ᵢ = ⟨ψᵢ|ḣ|ψᵢ⟩ + 2 Re ⟨χᵢ|h − εᵢ|ψᵢ⟩.

The first term leads to (7) as before. The second one adds the Pulay force, whose component along λ is

F^Pulay = −2 Σᵢ fᵢ Re ⟨χᵢ|h − εᵢ|ψᵢ⟩. (9)

It vanishes if φ̇_a = 0. It also vanishes if hψᵢ = εᵢψᵢ holds in full space and not just within the span of the basis.

**8. Check: the net force**

Take (P5) with a complete or plane-wave basis, and let E_ion and E_Hxc be unchanged by a common translation. A translation of all nuclei then moves v_ext, n_in and v_Hxc rigidly:

Σ_I ∂v_ext/∂R_I = −∇v_ext, Σ_I dv_Hxc/dR_I = −∇v_Hxc.

The ionic forces sum to zero, so (7) gives

Σ_I F_I = ∫ n_out ∇v_ext + ∫ (n_out − n_in) ∇v_Hxc
 = ∫ n_out ∇(v_ext + v_Hxc) − ∫ n_in ∇v_Hxc.

The first integral is Σᵢ fᵢ ⟨ψᵢ|[∇,h]|ψᵢ⟩. Each expectation value vanishes, since ψᵢ is an eigenstate of h. In a plane-wave basis ∇ is diagonal, so the argument also holds for the truncated matrices.

The second integral vanishes because a shift of n_in leaves E_Hxc unchanged: 0 = −∫ v_Hxc ∇n_in = ∫ n_in ∇v_Hxc.

Hence Σ_I F_I = 0. The Hellmann-Feynman part alone sums to −∫ (n_out − n_in) ∇v_Hxc, which need not vanish. The correction removes this net force.

**9. Illustration: first force in a vacancy relaxation**

The setting is a vacancy in an aluminium wire, represented by a one-dimensional model row. The row is periodic with seven sites. One site, at x = 0, is vacant, and six atoms remain. All parameters below are assumed, so the resulting forces belong to the model.

*Geometry.* The assumed site spacing is a = 0.28 nm, and the period is L = 7a. The atoms sit at ±(a + u), ±2a and ±3a. The coordinate u moves both neighbours of the vacancy outward. The relaxation starts at u = 0.

*Interaction.* Sections 2 to 5 use the Coulomb kernel through its symmetry and its independence of the nuclei. The row can therefore use another kernel with these properties, w(x) = U exp(−|x|/ℓ), summed over periodic images, with assumed U = 10 eV and ℓ = 0.2 nm. The assumed exchange-correlation energy is −(C/2) ∫ n² dx with C = 0.15 eV nm.

*Atoms.* Each ion is an assumed unit charge with a Gaussian profile of standard deviation b = 0.05 nm. Each atomic density n_I holds one electron, also an assumption, in a Gaussian of standard deviation s = 0.1 nm.

*Fourier form.* Let g(G) = ∫ g(x) exp(−iGx) dx over one period, with G = 2πm/L and integer m. The structure factor is

S(G) = 2 [cos G(a + u) + cos 2Ga + cos 3Ga].

It is real because the row is mirror-symmetric. In atomic units,

w(G) = 2Uℓ/(1 + G²ℓ²), K(G) = w(G) − C,
n_in(G) = exp(−G²s²/2) S(G),
v_ext(G) = −w(G) exp(−G²b²/2) S(G).

The basis is the set of plane waves exp(iG_m x)/√L with |m| ≤ 9. It does not move with the atoms, so there is no Pulay force. The Hamiltonian matrix is

h_mm' = ½ G_m² δ_mm' + (1/L) [v_ext + K n_in](G_m − G_m').

Six electrons fill the three lowest orbitals. At u = 0 the gap to the fourth is 0.934 eV, so the occupations can be held fixed.

*Energy.* Here E_Hxc is quadratic in n, so the double-counting terms of (1) combine to −½ ∬ n_in K n_in. Therefore

E(u) = 2(ε₁ + ε₂ + ε₃) + (1/2L) Σ_G [w(G) exp(−G²b²) − K(G) exp(−G²s²)] S(G)².

The model restricts the sums over G to |m| ≤ 2·9, the range that occurs in h. The ionic part contains the self-energy of each Gaussian charge, which does not depend on u.

*Force.* By mirror symmetry both neighbours feel the same outward force, F = −½ dE/du. A positive value points away from the vacancy. With a prime for d/du, (7) reads

F^HF = −½ [(1/L) Σ_G n_out(G) v_ext'(G) + E_ion'],
F^cor = −½ (1/L) Σ_G [n_out(G) − n_in(G)] K(G) n_in'(G).

One diagonalisation at u = 0 gives, per neighbour:

- Hellmann-Feynman part: F^HF = −0.3764 eV/Å
- correction: F^cor = 0.4894 eV/Å
- total force from (7): F = 0.1130 eV/Å

As an independent check, the energy is recomputed at u = ±0.00001 nm, with a new diagonalisation and a moved n_in at each point. The central difference gives F = 0.1130 eV/Å.

The correction exceeds a tenth of the Hellmann-Feynman part in magnitude. In this model, a relaxation step along the gradient of E therefore needs both terms of (7).